Dear colleague,

Your antimony buried collector and the n-type film above it both supply donors, so their meeting creates no p--n junction. The useful marker is the plane $x_*$ where the two donor contributions are equal. If the film carried an acceptor with the same concentration and diffusivity, that plane would be the metallurgical junction.

\section*{The model and its groups}

Let $x$ be measured from the original wafer surface into the film, which grows at constant rate $v$, so that the free surface is at $x=vt$. The diffusivities $D_2$ (antimony) and $D_1$ (film donor) are constant, the dopants diffuse independently, and dopant that leaves the surface does not return. Antimony starts at uniform concentration $N_2$ below $x=0$. The film donor starts absent from the wafer and is held at $N_1$ on the growing surface.

The antimony flux reaching the surface must fill the new crystal and feed a loss with coefficient $h$:
\begin{equation}
-D_2\,\frac{\partial N}{\partial x}=(v+h)N\qquad\mbox{at } x=vt .
\label{bc}
\end{equation}
If the buried layer has thickness $W$, the position $x_*$ depends on $v,t,D_1,D_2,N_1,N_2,h,W$. These nine quantities, with three independent dimensions, leave six groups:
\begin{equation}
z_*=\frac{x_*}{2\sqrt{D_2t}},\quad P=v\sqrt{\frac{t}{D_2}},\quad \kappa=\frac hv,\quad \rho=\frac{N_1}{N_2},\quad s=\sqrt{\frac{D_2}{D_1}},\quad \omega=\frac{W}{2\sqrt{D_2t}} .
\end{equation}

For your film, of thickness 2000 nm and grown at 1100 $^\circ$C, I use assumed model parameters: $v=$ 3 nm/s, $D_2=$ 1 nm$^2$/s, $D_1=$ 10 nm$^2$/s, $N_2=$ 10¹⁹ cm$^{-3}$, $N_1=$ 10¹⁶ cm$^{-3}$ and $W=$ 2000 nm. Growth then takes 667 s, and $P=$ 77.5. 

\section*{Growth against diffusion: the group $P$}

Take a thick buried layer first ($\omega\to\infty$) and write $z=x/(2\sqrt{D_2t})$. For any constant $m>0$ the function
\begin{equation}
G_m=e^{m^2P^2-2mPz}\,\mathrm{erfc}(mP-z)
\end{equation}
solves the diffusion equation and vanishes at $t\to0$ for $x<0$. Try $N/N_2=\frac12\mathrm{erfc}\,z+A\,G_1+B\,G_{1+\kappa}$. In scaled form, condition (\ref{bc}) reads $-\partial N/\partial z=2P(1+\kappa)N$ at $z=P/2$. Matching the terms in $\mathrm{erfc}(P/2)$ gives $A=(1+\kappa)(\frac12+A)$, and matching the Gaussian terms gives $A+B=\frac12$. Hence
\begin{equation}
\frac{N}{N_2}=\frac12\,\mathrm{erfc}\,z-\frac{1+\kappa}{2\kappa}\,G_1+\frac{1+2\kappa}{2\kappa}\,G_{1+\kappa}.
\label{full}
\end{equation}

\textbf{Large $P$.} At fixed $z$, the expansion $\mathrm{erfc}\,u\simeq e^{-u^2}/(\sqrt\pi\,u)$ gives $G_m\simeq e^{-z^2}/(\sqrt\pi\,mP)$. The two surface terms combine to
\begin{equation}
\frac{N}{N_2}\simeq\frac12\,\mathrm{erfc}\,z-\frac{\kappa}{1+\kappa}\,\frac{e^{-z^2}}{2\sqrt\pi\,P}.
\label{largeP}
\end{equation}
The correction falls as $1/P$. It is the first Taylor term of a displaced profile:
\begin{equation}
N\simeq\frac{N_2}{2}\,\mathrm{erfc}\,\frac{x+\ell_2}{2\sqrt{D_2t}},\qquad \ell_2=\frac{D_2}{v}\,\frac{h}{v+h}.
\label{recess}
\end{equation}
Surface loss therefore moves the antimony profile towards the wafer by a length independent of time. For $\kappa\ll1$ it is $\kappa D_2/v$, for $\kappa\gg1$ it is $(D_2/v)(1-1/\kappa)$, and the crossover is at $h=v$. Your $D_2/v$ is 0.333 nm, which bounds $\ell_2$ for every $h$.

In the tail, where $z\gg1$, this displacement lowers the concentration by the fraction $\kappa z/[(1+\kappa)P]$. With surface loss, the condition for the simple profile is thus $P\gg z$ there, which is stricter than $P\gg1$.

\textbf{Small $P$.} Setting $z=P/2$ in (\ref{full}) and expanding for $(1+\kappa)P\ll1$ gives the surface concentration
\begin{equation}
\frac{N(vt)}{N_2}\simeq1-\frac{2}{\sqrt\pi}(1+\kappa)P .
\label{smallP}
\end{equation}
The thin film fills to the wafer level, whereas $\frac12\mathrm{erfc}\,z$ would give half of it. Without loss, the limit $\kappa\to0$ of (\ref{full}) at the surface is
\begin{equation}
\frac{N(vt)}{N_2}=\left(1+\frac{P^2}{2}\right)\mathrm{erfc}\,\frac P2-\frac{P}{\sqrt\pi}\,e^{-P^2/4}.
\label{surf}
\end{equation}
This equals one half at $P=$ 0.573. Since $vt=P^2D_2/v$, the corresponding model thickness is 0.109 nm.

\section*{The plane of equal donors}

For the film donor, $1-N/N_1$ starts at one in the wafer and vanishes on the growing surface. It therefore obeys the antimony problem with $\kappa\to\infty$ and $D_2$ replaced by $D_1$. When $P\gg1$ and $sP\gg1$, the film donor follows $\frac12N_1[1+\mathrm{erf}(sz)]$. Equating the two contributions gives
\begin{equation}
\mathrm{erfc}\,z_*=\rho\,[1+\mathrm{erf}(s z_*)] .
\label{plane}
\end{equation}
The left side falls with $z_*$ and the right side rises, so there is one root. At fixed $\rho$ and $s$, with $L=vt$ the film thickness,
\begin{equation}
x_*=2z_*\sqrt{\frac{D_2L}{v}},\qquad \frac{x_*}{L}=\frac{2z_*}{P}.
\end{equation}
For your film $z_*=$ 2.22 and $x_*=$ 115 nm, or 5.74 \% of the thickness. At fixed $L$ and fixed diffusivities, growing four times faster halves $x_*$.

Extrapolated to thin films, $x_*$ meets the surface at $P=2z_*$, or $L=4z_*^2D_2/v=$ 6.58 nm. This marks a crossover scale, because the surface terms in (\ref{full}) are then comparable with the first term.

The film donor profile is displaced as well, by $D_1/v$. Linearising (\ref{plane}) with both displacements moves the plane towards the wafer by
\begin{equation}
\Delta=\frac{a_2\ell_2+a_1D_1/v}{a_2+a_1},\qquad a_2=e^{-z_*^2},\quad a_1=\rho s\,e^{-s^2z_*^2}.
\label{delta}
\end{equation}
For a perfectly absorbing surface, $\ell_2=D_2/v$ and $\Delta=$ 0.412 nm in your case.

\section*{Doping ratio and diffusivity ratio}

\textbf{Nearly equal doping.} For $\rho\to1$ the root is small, and expanding both error functions to first order gives
\begin{equation}
z_*\simeq\frac{\sqrt\pi}{2}\,\frac{1-\rho}{1+s}.
\label{near}
\end{equation}
The plane crosses the original interface at $\rho=1$. For $\rho>1$, put $\zeta=-sz_*$: equation (\ref{plane}) keeps its form with $\rho\to1/\rho$ and $s\to1/s$. Heavy film doping is thus the mirror image of light film doping.

\textbf{Light film doping.} For $\rho\ll1$ and $sz_*\gg1$, the right side of (\ref{plane}) tends to $2\rho$. The leading tail of erfc then gives $z_*^2+\ln z_*=-\ln(2\sqrt\pi\,\rho)$. With the Lambert function $\mathcal W$, and with the next tail factor $1-1/(2z^2)$ as a perturbation,
\begin{equation}
z_*\simeq z_W-\frac{1}{4z_W^3},\qquad z_W=\sqrt{\frac12\,\mathcal W\!\left(\frac{1}{2\pi\rho^2}\right)} .
\label{lambert}
\end{equation}
The dependence on doping is weak: to leading order $z_*$ grows as $\sqrt{\ln(1/\rho)}$.

\textbf{Fast and slow film donors.} For $0<\rho<\frac12$ the bracket in (\ref{plane}) lies between 1 and 2. Therefore $z_b<z_*<z_a$, where $\mathrm{erfc}\,z_a=\rho$ and $\mathrm{erfc}\,z_b=2\rho$. Linearising about each end gives
\begin{equation}
z_*\simeq z_a\left(1-\rho s\,e^{z_a^2}\right)\quad(s\to0),\qquad
z_*\simeq z_b+\frac{\sqrt\pi}{2}\,\rho\,e^{z_b^2}\,\mathrm{erfc}(sz_b)\quad(s\to\infty).
\label{sends}
\end{equation}
The crossover is at $sz_*\approx1$, that is $D_1\approx z_*^2D_2$. For your film the two ends are 113 and 120 nm. Within the far-surface model, no choice of $D_1$ can take $x_*$ outside that interval.

\section*{A dip in the collector doping}

Because both species are donors, their sum matters too:
\begin{equation}
\frac{N_{\rm tot}}{N_1}=1+\frac12\left[\frac{\mathrm{erfc}\,z}{\rho}-\mathrm{erfc}(sz)\right].
\label{total}
\end{equation}
Let $\rho<1$ and $s<1$, so that the film donor is the faster one. Its deficit then reaches farther into the film than the antimony tail. On the film side the slope of (\ref{total}) vanishes at
\begin{equation}
z_m=\sqrt{\frac{\ln[1/(\rho s)]}{1-s^2}} ,
\label{dip}
\end{equation}
and changes there from negative to positive. The sum approaches $N_1$ from below, so $z_m$ is a minimum with $N_{\rm tot}<N_1$.

For your film the minimum lies at 155 nm and is 7.88 \% below $N_1$. As $s\to1$, $z_m$ goes to infinity and the depth to zero. As $s\to0$ with $sP\gg1$, the fractional depth tends to $\frac12-sz_m/\sqrt\pi$. To remove the dip in this model, choose a film donor with $D_1=D_2$: the bracket in (\ref{total}) is then positive for all $z$.

\section*{Finite buried layer}

Let the wafer below the layer contain no antimony, and keep $P\gg1$. Subtracting the missing deep part gives
\begin{equation}
\frac{N}{N_2}=\frac12\left[\mathrm{erfc}\,z-\mathrm{erfc}(z+\omega)\right].
\label{layer}
\end{equation}
For $z\ge0$ the relative correction to the thick-layer result is at most $e^{-\omega^2-2z\omega}$, since $(u+\omega)^2\ge u^2+\omega^2+2z\omega$ for every $u\ge z$. For $\omega\ll1$, expansion gives
\begin{equation}
N\simeq\frac{N_2W}{2\sqrt{\pi D_2t}}\,e^{-x^2/(4D_2t)}\,(1-z\omega),
\label{thin}
\end{equation}
a Gaussian that carries the dose $N_2W$, with its first correction. The concentration at the layer's centre is $N_2\,\mathrm{erf}(\omega/2)$, which falls to half of $N_2$ at $\omega=$ 0.954. At your diffusivity, with growth continuing, this would take 1650 times your growth time.

\section*{Where your film stands}

\begin{center}
\begin{tabular}{llll}
\hline
Group & Compares & Crossover & Your film\\
\hline
$P$ & growth, diffusion & $2z_*=$ 4.44 & 77.5\\
$\kappa$ & surface loss, growth & 1 & left free\\
$\rho$ & film, buried doping & 1 & 0.00100\\
$s$ & antimony, film donor & $1/z_*=$ 0.450 & 0.316\\
$\omega$ & layer, diffusion length & 0.954 & 38.7\\
\hline
\end{tabular}
\end{center}

With the assumed parameters, $P$ and $\omega$ lie far above their crossovers, while $s$ lies close to its own. The free surface and the layer thickness therefore drop out at leading order, and (\ref{plane}) should be solved with your actual $D_1$. The uncertainty in $D_2$ enters directly: at fixed $s$ and $\rho$, an error of a factor of four in $D_2$ changes $x_*$ by a factor of two.

Yours sincerely,\\
your colleague in theory